**Exchange and correlation holes of H2 from equilibrium to 10 bohr**

The program solves H2 by full configuration interaction in the cc-pVQZ basis at R = 1.4, 4 and 10 bohr, where R is the distance between nuclei A and B. From the wave function it obtains the exchange hole h_x, the correlation hole h_c, their sum h_xc, and the energies E_x and E_c. It asserts the hole sum rules at every distance. At 10 bohr it also asserts the limits E_x → −5/16 − 1/(2R) and E_c → −5/16 + 1/(2R), the hole charges, and the hole potentials at nucleus A. The PBE energies at 10 bohr are compared with twice those of a spin-unpolarized 1s density, integrated separately. The output shows that, for a reference electron at A, the far-side charge of h_xc falls from −0.387 at 1.4 bohr to almost zero at 10 bohr, while that of h_x stays at −0.5. Evaluated on the FCI density, exact exchange with PBE correlation has a smaller error in the total energy than PBE at 1.4 bohr (−0.0030 against +0.0077 hartree) but a larger one at 10 bohr (+0.2323 against +0.0869 hartree). A spin-broken determinant, which localizes the exchange hole, reduces the error at 10 bohr to −0.0120 hartree.

## Program and output

```python
"""
Result under test: in stretched singlet H2 the exact exchange hole is spread
equally over both atoms; left-right correlation cancels its far half and
deepens its near half. Semilocal correlation cannot do so, hence exact exchange
plus PBE correlation fails there, although at R = 1.4 bohr its total energy,
evaluated on the FCI density, is closer to the reference than that of PBE.

Symbols (Hartree atomic units):
  R     distance between nuclei A (z = -R/2) and B (z = +R/2)
  n     electron density;  a, b = 1s orbitals on A and B
  h_x, h_c, h_xc   exchange, correlation and total hole at full interaction
  E_x, E_c         Kohn-Sham exchange and correlation energies
  T_c   kinetic part of E_c;  U_H = Hartree energy
Reference: full configuration interaction (FCI) in the cc-pVQZ basis.
Large-R laws: E_x -> -5/16 - 1/(2R),  E_c -> -5/16 + 1/(2R).
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo
from pyscf.dft import libxc, numint

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BASIS = "cc-pVQZ"


def unit_gauss(count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return 0.5 * (nodes + 1), 0.5 * weights


def spheroidal_grid(R):
    """Axially symmetric quadrature, divided exactly at the midplane."""
    u, wu = unit_gauss(70)
    v, wv = unit_gauss(50)
    length = 32.0 / R
    xi, wxi = 1 + length * u**2, 2 * length * u * wu
    eta = np.concatenate([-(1 - v**2), 1 - v**2])
    weta = np.concatenate([2 * v * wv, 2 * v * wv])
    X, E = np.meshgrid(xi, eta, indexing="ij")
    weight = 2 * np.pi * (R / 2)**3 * (X**2 - E**2) * np.outer(wxi, weta)
    x = (R / 2) * np.sqrt((X**2 - 1) * (1 - E**2))
    z = (R / 2) * X * E
    points = np.stack([x.ravel(), np.zeros(x.size), z.ravel()], axis=1)
    return points, weight.ravel()


def pbe_energy(kind, rho, weight, spin=0):
    """kind 'PBE,' is exchange alone, ',PBE' is correlation alone."""
    per_electron = libxc.eval_xc(kind, rho, spin=spin, deriv=0)[0]
    total = rho[0] if spin == 0 else rho[0][0] + rho[1][0]
    return float(np.sum(weight * total * per_electron))


def singlet_ground_state(h, eri):
    """Lowest singlet of two electrons in all symmetric orbital pairs."""
    m = len(h)
    G = eri.transpose(0, 2, 1, 3).copy()
    for k in range(m):
        G[:, k, :, k] += h
        G[k, :, k, :] += h
    i, j = np.triu_indices(m)
    norm = np.where(i == j, 0.5, np.sqrt(0.5))
    rows = G[i, j]
    H = 2 * np.outer(norm, norm) * (rows[:, i, j] + rows[:, j, i])
    energy, vector = eigh(H, subset_by_index=[0, 0])
    C = np.zeros((m, m))
    C[i, j] += vector[:, 0] * norm
    C[j, i] += vector[:, 0] * norm
    return energy[0], C


def analyse(R):
    mol = gto.M(atom=[["H", (0, 0, -R / 2)], ["H", (0, 0, R / 2)]],
                basis=BASIS, unit="Bohr", verbose=0)
    s, U = np.linalg.eigh(mol.intor("int1e_ovlp"))
    X = U @ np.diag(s**-0.5) @ U.T
    kinetic = X.T @ mol.intor("int1e_kin") @ X
    h = kinetic + X.T @ mol.intor("int1e_nuc") @ X
    m = len(h)
    # Integrals passed as an array are transformed in memory, not on disk
    eri_ao = mol.intor("int2e", aosym="s8")
    eri = ao2mo.restore(1, ao2mo.kernel(eri_ao, X), m)
    electronic, C = singlet_ground_state(h, eri)
    gamma = 2 * C @ C.T
    repulsion = electronic - np.sum(gamma * h)
    flat = gamma.ravel()
    hartree = 0.5 * flat @ (eri.reshape(m * m, m * m) @ flat)

    points, w = spheroidal_grid(R)
    ao = numint.eval_ao(mol, points, deriv=1)
    orb = ao @ X
    half = orb[0] @ C
    n = 2 * np.sum(half**2, axis=1)
    grad = [4 * np.sum(half * (orb[k] @ C), axis=1) for k in (1, 2, 3)]
    rho = np.array([n] + grad)
    safe_n = np.maximum(n, 1e-200)      # avoids 0/0 in the far tail
    T_s = np.sum(w * sum(g**2 for g in grad) / (8 * safe_n))

    out = dict(R=R, mol=mol, points=points, w=w, ao=ao)
    out["electrons"] = np.sum(w * n)
    out["E"] = electronic + mol.energy_nuc()
    out["Ex"] = -hartree / 2
    out["Tc"] = np.sum(gamma * kinetic) - T_s
    out["Ec"] = out["Tc"] + repulsion - hartree - out["Ex"]
    out["Ex_pbe"] = pbe_energy("PBE,", rho, w)
    out["Ec_pbe"] = pbe_energy(",PBE", rho, w)
    exact = out["Ex"] + out["Ec"]
    out["err_pbe"] = out["Ex_pbe"] + out["Ec_pbe"] - exact
    out["err_exx"] = out["Ex"] + out["Ec_pbe"] - exact
    out["err_pbe0"] = (0.25 * out["Ex"] + 0.75 * out["Ex_pbe"]
                       + out["Ec_pbe"] - exact)

    # Holes around a reference electron placed at nucleus A
    nuclei = numint.eval_ao(mol, mol.atom_coords()) @ X
    n_nuc = 2 * np.sum((nuclei @ C)**2, axis=1)
    amplitude = nuclei[0] @ C
    hxc = 2 * (orb[0] @ amplitude)**2 / n_nuc[0] - n
    hx = -n / 2
    near = points[:, 2] < 0
    distance_A = np.linalg.norm(points - mol.atom_coord(0), axis=1)
    for name, hole in (("x", hx), ("c", hxc - hx), ("xc", hxc)):
        out["near_" + name] = np.sum((w * hole)[near])
        out["far_" + name] = np.sum((w * hole)[~near])
        out["pot_" + name] = np.sum(w * hole / distance_A)
    out["n_nuc"] = n_nuc
    out["hxc_nuc"] = 2 * (nuclei @ amplitude)**2 / n_nuc[0] - n_nuc
    return out


def spin_broken_control(data):
    """Unrestricted determinant: spin up on A, spin down on B."""
    mol, ao, w = data["mol"], data["ao"], data["w"]
    mf = scf.UHF(mol)
    mf.chkfile = None
    size = mol.nao_nr()
    guess = np.zeros((2, size, size))
    guess[0, 0, 0] = 1                        # first s function of A
    guess[1, size // 2, size // 2] = 1        # first s function of B
    energy = mf.kernel(dm0=guess)
    assert mf.converged
    dm = np.array(mf.make_rdm1())
    exchange = -0.5 * np.sum(dm * np.array(mf.get_k(mol, dm)))
    rho, on_A = [], []
    for spin in (0, 1):
        f = ao @ mf.mo_coeff[spin][:, 0]
        rho.append(np.array([f[0]**2] + [2 * f[0] * f[k] for k in (1, 2, 3)]))
        on_A.append(np.sum((w * f[0]**2)[data["points"][:, 2] < 0]))
    correlation = pbe_energy(",PBE", tuple(rho), w, spin=1)
    return exchange, correlation, energy + correlation - data["E"], on_A


results = [analyse(R) for R in (1.4, 4.0, 10.0)]
eq, mid, far = results
R = far["R"]

# Sum rules, symmetry and sign of the kinetic part at every distance
for d in results:
    assert abs(d["electrons"] - 2) < 1e-5
    assert abs(d["near_xc"] + d["far_xc"] + 1) < 1e-5
    assert abs(d["near_c"] + d["far_c"]) < 1e-5
    assert abs(d["far_x"] + 0.5) < 1e-5
    assert d["Tc"] > -1e-6

# Stretched limit; tolerances cover finite R and the finite Gaussian basis
Ex_law, Ec_law = -5 / 16 - 1 / (2 * R), -5 / 16 + 1 / (2 * R)
assert abs(far["E"] + 1) < 5e-4
assert abs(far["Ex"] - Ex_law) < 2e-3
assert abs(far["Ec"] - Ec_law) < 2e-3
assert abs(far["far_xc"]) < 5e-3 and abs(far["near_xc"] + 1) < 5e-3
assert abs(far["far_c"] - 0.5) < 5e-3
assert abs(far["hxc_nuc"][0] + far["n_nuc"][0]) < 0.01
assert abs(far["hxc_nuc"][1]) < 0.01
assert abs(far["pot_x"] + 0.5 * (1 + 1 / R)) < 3e-3
assert abs(far["pot_xc"] + 1) < 3e-3

# Additivity of PBE: separate radial quadrature of the analytic 1s density
t, wt = unit_gauss(200)
r, wr = 20 * t**2, 40 * t * wt
n1s = np.exp(-2 * r) / np.pi
rho1s = np.array([n1s, -2 * n1s, 0 * r, 0 * r])
shell = 4 * np.pi * r**2 * wr
atom_x = pbe_energy("PBE,", rho1s, shell)
atom_c = pbe_energy(",PBE", rho1s, shell)
assert abs(far["Ex_pbe"] - 2 * atom_x) < 3e-3
assert abs(far["Ec_pbe"] - 2 * atom_c) < 3e-3

# The order of the E_xc errors changes between 1.4 and 10 bohr
assert abs(eq["err_exx"]) < abs(eq["err_pbe"])
assert far["err_exx"] > far["err_pbe0"] > far["err_pbe"] > 0
assert far["Ex_pbe"] < far["Ex"]

# Control: localizing the exchange hole removes the large error
uhf_x, uhf_c, uhf_error, spin_on_A = spin_broken_control(far)
assert spin_on_A[0] > 0.99 and spin_on_A[1] < 0.01
assert abs(uhf_x + 5 / 8) < 2e-3
assert abs(uhf_error) < 0.1 * abs(far["err_exx"])

print("H2, FCI/cc-pVQZ; energies in hartree, hole charges in electrons")
for d in results:
    print(f"R = {d['R']:.1f} bohr: total FCI energy {d['E']:.5f}")
    print(f"  exact-in-basis E_x {d['Ex']:.4f}, E_c {d['Ec']:.4f}, "
          f"T_c {d['Tc']:.5f}")
    print(f"  PBE E_x {d['Ex_pbe']:.4f}, PBE E_c {d['Ec_pbe']:.4f}")
    print(f"  E_xc error: PBE {d['err_pbe']:+.4f}, "
          f"PBE0 {d['err_pbe0']:+.4f}, "
          f"exact exchange + PBE corr. {d['err_exx']:+.4f}")
    for name in ("x", "c", "xc"):
        print(f"  h_{name} charge: near half {d['near_' + name]:+.4f}, "
              f"far half {d['far_' + name]:+.4f}")
print(f"Limiting formulas at R = {R:.1f} bohr: E_x {Ex_law:.4f}, "
      f"E_c {Ec_law:.4f} hartree")
print(f"At R = {R:.1f} bohr, reference electron at nucleus A:")
for k, label in enumerate("AB"):
    hx_k = -far["n_nuc"][k] / 2
    hxc_k = far["hxc_nuc"][k]
    print(f"  at nucleus {label}: h_x {hx_k:+.4f}, h_c {hxc_k - hx_k:+.4f}, "
          f"h_xc {hxc_k:+.4f} bohr^-3")
print(f"  hole potential at A: h_x {far['pot_x']:.4f}, "
      f"h_c {far['pot_c']:.4f}, h_xc {far['pot_xc']:.4f} hartree")
print(f"Twice unpolarized 1s atom: PBE E_x {2 * atom_x:.4f}, "
      f"PBE E_c {2 * atom_c:.4f} hartree")
print(f"Spin-broken control at R = {R:.1f} bohr:")
print(f"  spin-up charge on A {spin_on_A[0]:.4f}, "
      f"spin-down charge on A {spin_on_A[1]:.4f} electrons")
print(f"  exact exchange {uhf_x:.4f}, PBE correlation {uhf_c:.4f} hartree")
print(f"  total-energy error with PBE correlation {uhf_error:+.4f} hartree")
print(f"Main errors at R = {R:.1f} bohr in eV: "
      f"PBE {far['err_pbe'] * HARTREE_EV:+.2f}, "
      f"exact exchange + PBE corr. {far['err_exx'] * HARTREE_EV:+.2f}")
print("all assertions hold")
```

Running it gives:

```
H2, FCI/cc-pVQZ; energies in hartree, hole charges in electrons
R = 1.4 bohr: total FCI energy -1.17380
  exact-in-basis E_x -0.6613, E_c -0.0406, T_c 0.03305
  PBE E_x -0.6507, PBE E_c -0.0436
  E_xc error: PBE +0.0077, PBE0 +0.0050, exact exchange + PBE corr. -0.0030
  h_x charge: near half -0.5000, far half -0.5000
  h_c charge: near half -0.1134, far half +0.1134
  h_xc charge: near half -0.6134, far half -0.3866
R = 4.0 bohr: total FCI energy -1.01572
  exact-in-basis E_x -0.4326, E_c -0.1324, T_c 0.03686
  PBE E_x -0.4976, PBE E_c -0.0322
  E_xc error: PBE +0.0352, PBE0 +0.0515, exact exchange + PBE corr. +0.1002
  h_x charge: near half -0.5000, far half -0.5000
  h_c charge: near half -0.4405, far half +0.4405
  h_xc charge: near half -0.9405, far half -0.0595
R = 10.0 bohr: total FCI energy -0.99990
  exact-in-basis E_x -0.3625, E_c -0.2622, T_c 0.00036
  PBE E_x -0.5080, PBE E_c -0.0298
  E_xc error: PBE +0.0869, PBE0 +0.1232, exact exchange + PBE corr. +0.2323
  h_x charge: near half -0.5000, far half -0.5000
  h_c charge: near half -0.4999, far half +0.4999
  h_xc charge: near half -0.9999, far half -0.0001
Limiting formulas at R = 10.0 bohr: E_x -0.3625, E_c -0.2625 hartree
At R = 10.0 bohr, reference electron at nucleus A:
  at nucleus A: h_x -0.1493, h_c -0.1493, h_xc -0.2985 bohr^-3
  at nucleus B: h_x -0.1493, h_c +0.1493, h_xc +0.0000 bohr^-3
  hole potential at A: h_x -0.5499, h_c -0.4499, h_xc -0.9999 hartree
Twice unpolarized 1s atom: PBE E_x -0.5080, PBE E_c -0.0298 hartree
Spin-broken control at R = 10.0 bohr:
  spin-up charge on A 0.9999, spin-down charge on A 0.0001 electrons
  exact exchange -0.6250, PBE correlation -0.0120 hartree
  total-energy error with PBE correlation -0.0120 hartree
Main errors at R = 10.0 bohr in eV: PBE +2.36, exact exchange + PBE corr. +6.32
all assertions hold
```
